# Drift velocity of hot carriers limited by optical-phonon scattering, part 2

Carriers of charge magnitude $e$ and mass $m$, with $\varepsilon=mv^2/2$, feel a force $eE\,\hat z$ (Gaussian units). They scatter isotropically from optical phonons of energy $\hbar\omega$, with occupation $N$ at lattice temperature $T_L$, and elastically with strength $r$. We seek the drift velocity $v_d$. A program checks the results.

With $a=eE/m$, velocity distribution $f$, total rate $W$, isotropic in-scattering $S$ and carrier averages $\langle\cdot\rangle$,

$$a\,\frac{\partial f}{\partial v_z} = -W(\varepsilon) f(\mathbf v) + S(\varepsilon), \tag{2}$$

$$eE = \langle p_z W\rangle. \tag{3}$$

$$eE\,v_d = \hbar\omega\,\langle W_{\rm em}-W_{\rm abs}\rangle. \tag{4}$$

For emission only,

$$v_d = \frac{\hbar\omega}{\bar p_z},\qquad \bar p_z = \frac{\langle p_z W\rangle}{\langle W\rangle}. \tag{5}$$

The crude balance sets $\bar p_z=mv_d$, giving $v_d=\sqrt{\hbar\omega/m}$. The rates, with threshold speed $v_c=\sqrt{2\hbar\omega/m}$ and a length $l_0$ set by the coupling, are

$$W_{\rm em} = \frac{N+1}{l_0}\sqrt{v^2-v_c^2},\qquad W_{\rm abs} = \frac{N}{l_0}\sqrt{v^2+v_c^2},\qquad W_{\rm el} = \frac{r\,v}{l_0}. \tag{6}$$

For hot carriers $W\to v/l$, $l=l_0/s$, and $W_{\rm em}-W_{\rm abs}\to v/l_0$. The field parameter is $x=eEl_0/\hbar\omega$. Writing $f=f_0+c f_1+\dots$, $c=v_z/v$, with a prime for $d/d\varepsilon$,

$$f_1 = -\frac{a\,m v}{W}f_0' = -eE\,l\,f_0'. \tag{8}$$

The net inward collision flux through a sphere of radius $v$ in velocity space is

$$J_\downarrow = \frac{4\pi v^2}{m}\,\frac{\hbar\omega}{l_0}\left[f_0+\frac{2N+1}{2}\hbar\omega f_0'\right]. \tag{10}$$

Its $f_0'$ term is the step term, dropped in a strong field, where

$$f_0\propto e^{-\varepsilon/kT_e},\qquad kT_e = \frac{(eE)^2l\,l_0}{3\hbar\omega} = \frac{x^2}{3s}\,\hbar\omega. \tag{11}$$

$$v_s = \sqrt{\frac{8\hbar\omega}{3\pi m\,s}},\qquad s=2N+1+r. \tag{14}$$

Here $v_s$ is the saturation velocity, valid for $x\gg s$ and $x\gg3$; dropped terms are of relative order $\hbar\omega/kT_e$ and $(3/x)^2$. Below, $\beta=m/2kT_e$.

The silicon example has the field along $[111]$, $\hbar\omega\approx60$ meV, $m_l\approx0.92\,m_e$, $m_t\approx0.19\,m_e$ ($m_e$ the bare electron mass), $T_L=300$ K, and a measured saturation velocity of roughly $1\times10^7$ cm/s.

### (d) Two other prefactors

**Streaming.** Let $N=r=0$ and $x\ll1$. A carrier below threshold does not scatter at all. It accelerates along $z$ until $v=v_c$, emits almost at once because the field is too weak to carry it far beyond threshold within an emission time, and restarts nearly from rest. Then $\bar p_z=mv_c$ and (5) gives

$$v_d = \frac{\hbar\omega}{m v_c} = \sqrt{\frac{\hbar\omega}{2m}} = 0.7071\sqrt{\frac{\hbar\omega}{m}}, \tag{15}$$

which is also the time average $v_c/2$ of a speed rising linearly from 0 to $v_c$.

The first correction to (15) is negative. A carrier that overshoots the threshold is left with a small speed $w$ in a random direction, with a mean squared transverse part $\tfrac23\langle w^2\rangle$ that the field does not change. At the next emission $v^2 = v_c^2+w'^2$, where $w'$ has the same statistics as $w$. So $v_z^2=v_c^2+w'^2-w_\perp^2$ and, to first order, $\bar p_z = mv_c\,[1+\langle w^2\rangle/6v_c^2]$. This exceeds $mv_c$, so (5) falls below (15). The size follows from the overshoot $\delta=v-v_c$. Near threshold $W\approx\sqrt{2v_c\delta}/l_0$, and emission occurs when $\int W\,dt=\int W\,d\delta/a$ is of order one. This gives $\delta^{3/2}\propto a$ and $w^2=2v_c\delta\propto x^{2/3}$.

Streaming also needs the acceleration time $v_c/a$ to be short compared with the absorption time, which is of order $l_0/Nv_c$. Since $v_c^2/(a l_0) = 2/x$, the condition is $2N\ll x\ll1$, and similarly for $r$. At still weaker fields with $N>0$, where $x\ll2N$, absorption interrupts the acceleration and the drift becomes proportional to $E$. The distribution need not approach a Maxwellian at $T_L$ even then. Collisions in this model change the energy only in whole steps of $\hbar\omega$, so the distribution of the energy within one such step is set by the field, however weak it is.

**Displaced Maxwellian.** If collisions between carriers were frequent, $f$ would be a Maxwellian centred at $u\hat z$. To first order in $u$, $f = f_0\,(1+2\beta u\,vc)$, so $f_1/f_0$ is proportional to $v$, whereas in (8) it is constant. Then $\langle v_zv\rangle = \tfrac13\,2\beta u\,\langle v^3\rangle$. From $\int_0^\infty4\pi v^5e^{-\beta v^2}dv=4\pi/\beta^3$ one has $\langle v^3\rangle = 4/(\sqrt\pi\,\beta^{3/2})$, hence

$$\langle v_zv\rangle = \frac{8u}{3\sqrt{\pi\beta}} = \frac43\,u\,\langle v\rangle.$$

The balances (3) and (4) for hot carriers become $eE=\tfrac43mu\langle v\rangle/l$ and $eEu=\hbar\omega\langle v\rangle/l_0$. Their ratio gives $u^2=3\hbar\omega/4ms$, a prefactor $\sqrt{3/4}=0.8660$ at $s=1$. A two-dimensional quadrature in the program returns 1.3333 for the ratio of the loss rate to $\langle v\rangle$ and 0.8660 for the prefactor.

At $N=r=0$, where (5) applies, the four treatments differ only in $\bar p_z/mv_d$, which is 2 for streaming, $4/3$ for the displaced Maxwellian, $3\pi/8$ for (14) and 1 for the crude balance. The scale $\sqrt{\hbar\omega/m}$ is common to all.

### The full model by simulation

The model defined by (2) and (6) can be solved without expansions by following carriers one by one. Each starts at rest and accelerates freely. A trial collision time is drawn at a constant rate that is at least as large as the true rate during the flight, and the trial is accepted as an emission, absorption or elastic event with probability equal to the true rate divided by the trial rate. Rejected trials change nothing. This reproduces the energy-dependent rates (6) with their thresholds. After a warm-up the drift is total displacement over total time. The results for $N=r=0$ are these, with $v_d$ in units of $\sqrt{\hbar\omega/m}$, its statistical standard error, and energies in units of $\hbar\omega$.

| $x$ | $v_d$ | $\langle\varepsilon\rangle$ | $\langle\varepsilon^2\rangle/\langle\varepsilon\rangle^2$ | $v_d\bar p_z/\hbar\omega$ |
|---|---|---|---|---|
| 0.01 | 0.7008 ± 0.0002 | 0.376 | 1.660 | 0.9999 |
| 1 | 0.7775 ± 0.0007 | 1.470 | 1.616 | 1.0006 |
| 3 | 0.8780 ± 0.0011 | 5.699 | 1.728 | 1.0005 |
| 5 | 0.9002 ± 0.0014 | 13.64 | 1.710 | 0.9938 |
| 10 | 0.9190 ± 0.0020 | 51.34 | 1.685 | 1.0093 |

The drift at $x=10$ lies 0.0023 below 0.9213, about one standard error. The program requires agreement within 2% of the formula, a window that excludes both 0.866 and 1. At this field $3/x=0.30$ and $\hbar\omega/kT_e=0.030$, so the agreement is closer than the order estimate $(3/x)^2$ alone would promise. At $x=5$ and $x=3$ the drift is about 2% and 5% below the formula. These few points do not establish the power of $x$ with which the limit is approached.

Saturation shows directly between $x=5$ and $x=10$. Doubling the field multiplies the drift by 1.0209 and the mean energy by 3.765, near the factor 4 of (11). The program requires the two drifts to agree within 5% and the energy ratio to lie between 3 and 4.5. The mean energy at $x=10$ is $51.34\,\hbar\omega$ against $\tfrac32kT_e=50.00\,\hbar\omega$, an excess of about 3% of the latter, inside the tested window of 6%. The step term in (10) raises $kT_e$ by $\hbar\omega/2$ and has the right sign and order, but other dropped terms are of the same order, so it is not the whole account.

For a Maxwellian, $\langle\varepsilon^j\rangle=(kT_e)^j\,\Gamma(j+\tfrac32)/\Gamma(\tfrac32)$, so $\langle\varepsilon\rangle=\tfrac32kT_e$, $\langle\varepsilon^2\rangle=\tfrac{15}{4}(kT_e)^2$, and the ratio in the fourth column is $5/3$. The value 1.685 at $x=10$ is about 1% above it, and the program requires 5%. The column also shows that this ratio is a weak test of shape, since it is 1.660 at $x=0.01$, where the carriers stream mostly along the force and are far from Maxwellian. The stronger evidence for (11) is that the mean energy and the drift both come out right.

At $x=0.01$ the drift 0.7008 is about 1% below 0.7071, with the sign derived under (15), and inside the tested 2%. The streaming value is therefore not a lower bound. The five computed drifts lie between 0.70 and 0.92, but this is not the full range of the curve. No field between $x=0.01$ and $x=1$ was run, and since the shortfall below (15) grows as $x^{2/3}$, the drift first dips below 0.70 before it rises toward (14). The last column tests (5) to 2%. It departs from 1 by up to 0.9%, with both signs. No error bar was computed for it, and sampling noise from the random directions after emission is the presumed cause.

The dependence on $s$ is tested by two runs at $x=12$. With $N=0.25$, $r=0$ the drift is $0.7445\pm0.0020$ against 0.7523 from (14), and $\langle\varepsilon\rangle=49.46$ against 48.00. With $N=0$, $r=1$ the drift is $0.6474\pm0.0018$ against 0.6515, and $\langle\varepsilon\rangle=37.23$ against 36.00. The drifts are about 1% and 0.6% below the formula, several and about two standard errors respectively. Shortfalls of this size are compatible with the dropped finite-field terms, though their sign was not derived here. The tested windows are 3% for the drift and 8% for the energy.

### (e) Silicon

**Mass.** The silicon conduction band has equivalent valleys along the cubic axes. Near a minimum $\varepsilon=\tfrac12\mathbf p\cdot M^{-1}\mathbf p$, where $M$ is diagonal with $m_l$ along the valley axis and $m_t$ across it. Define $\mathbf w=M^{-1/2}\mathbf p$. Then $\varepsilon=w^2/2$. The map is linear, so states are spread uniformly in $\mathbf w$, and a constant matrix element gives final states isotropic in $\mathbf w$ with a rate proportional to the final $w$. The equation of motion is $d\mathbf w/dt=eE\,M^{-1/2}\hat n$ for a force along $\hat n$. This is the isotropic problem with unit mass and a force along $\hat e=M^{-1/2}\hat n/|M^{-1/2}\hat n|$. By (14), $\langle\mathbf w\rangle=U\hat e$ with $U=\sqrt{8\hbar\omega/3\pi s}$. The true velocity is $\mathbf v=M^{-1}\mathbf p=M^{-1/2}\mathbf w$, so

$$\langle\mathbf v\rangle = U\,\frac{M^{-1}\hat n}{\sqrt{\hat n\cdot M^{-1}\hat n}},\qquad \hat n\cdot\langle\mathbf v\rangle=U\sqrt{\hat n\cdot M^{-1}\hat n}.$$

For $\hat n=(1,1,1)/\sqrt3$ each squared component is $1/3$, and every valley has

$$\hat n\cdot M^{-1}\hat n=\frac13\left(\frac1{m_l}+\frac2{m_t}\right)\equiv\frac1{m_c}.$$

All valleys then feel the same effective force and have equal populations and equal $f_0$. A single valley with axis $\hat e_j$ drifts obliquely, since $M^{-1}\hat n=\hat n/m_t+(1/m_l-1/m_t)\,\hat e_j/\sqrt3$. The sum of $\hat e_j$ over the three axes is $\sqrt3\,\hat n$, so the transverse parts cancel. The program confirms these three statements with explicit matrices. Scattering between valleys by a phonon of the same energy is isotropic in $\mathbf w$ as well and only shortens $l_0$, on which $v_s$ does not depend at fixed $r$. Formula (14) thus holds with $m\to m_c$, and $l_0$ is understood as the free path for the scaled velocity $\mathbf w/\sqrt{m_c}$. For other field directions the valleys heat unequally and their populations differ, a case not treated here.

**Numbers.** The inputs are the rough values of the problem, so two figures are the most the results can carry. More digits are kept only in the intermediate arithmetic.

$$m_c=\frac{3\,m_e}{1/0.92+2/0.19}=0.2583\,m_e=0.2583\times9.1094\times10^{-28}\ \text{g}=2.353\times10^{-28}\ \text{g},$$

$$\frac{\hbar\omega}{m_c}=\frac{9.6131\times10^{-14}\ \text{erg}}{2.3532\times10^{-28}\ \text{g}}=4.085\times10^{14}\ \text{cm}^2/\text{s}^2,\qquad\sqrt{\frac{\hbar\omega}{m_c}}=2.021\times10^7\ \text{cm/s}.$$

For a cold lattice without elastic scattering, $v_s=0.9213\times2.021\times10^7=1.862\times10^7$ cm/s. At 300 K, $kT_L=4.1419\times10^{-14}$ erg and $\hbar\omega/2kT_L=1.1605$, which gives $N=0.1089$, $2N+1=1.2177$ and $s^{-1/2}=0.9062$. Then

$$v_s(300\ \text{K})=0.9062\times1.862\times10^7=1.687\times10^7\ \text{cm/s}\approx1.7\times10^7\ \text{cm/s}=1.7\times10^5\ \text{m/s}.$$

| Case | $v_d/\sqrt{\hbar\omega/m_c}$ | $v_d$ in $10^7$ cm/s |
|---|---|---|
| Crude balance | 1 | 2.0 |
| Strong field, $N=r=0$ | 0.921 | 1.9 |
| Displaced Maxwellian, $N=r=0$ | 0.866 | 1.8 |
| Strong field, 300 K, $r=0$ | $0.921\times0.906$ | 1.7 |
| Streaming, $N=r=0$ | 0.707 | 1.4 |

**Comparison.** The estimate has the order of magnitude of the measured value of roughly $1\times10^7$ cm/s, but it exceeds it by a factor 1.9 for a cold lattice and 1.7 at 300 K. The statement that the formula gives about $10^7$ cm/s for silicon is correct only in this sense. No choice among the prefactors of the table closes the gap.

Within the model, the gap closes if more collisions relax momentum without removing energy. Setting (14) equal to $1\times10^7$ cm/s requires $s=1.862^2\approx3.5$. At 300 K, where $2N+1\approx1.2$, this means $r$ of about 2, an elastic free path of roughly $l_0/2$; the rough measured value allows no finer statement. Acoustic phonons and low-energy intervalley phonons are nearly elastic for hot carriers and act in this direction. A band that flattens at high energy lowers the velocity at a given momentum and is expected to act in the same direction. That these effects account for the measured value is a plausible conjecture. It is not shown here, since neither their strength in silicon nor a nonparabolic band was computed.

Inserting the bare electron mass in (14) with $s=1$ gives $9.5\times10^6$ cm/s, close to the measured size. This agreement is accidental, because the mass that governs acceleration near the band minimum is $m_c$, about a quarter of $m_e$.

**Is silicon in the strong-field limit?** The answer depends on $l_0$. Take the round model value $l_0=10^{-6}$ cm, chosen for illustration and not computed for silicon. The field at $x=1$ is

$$E=\frac{\hbar\omega}{el_0}=\frac{9.6131\times10^{-14}}{4.8032\times10^{-10}\times10^{-6}}=200\ \text{statV/cm}=6.0\times10^4\ \text{V/cm}.$$

The simulation comes within about 2% of (14) at $x=5$, that is $1001$ statV/cm or $3.0\times10^5$ V/cm. There (11) gives, for $N=r=0$, $kT_e=\tfrac{25}{3}\times9.6131\times10^{-14}=8.0\times10^{-13}$ erg, or 0.50 eV. A parabolic band with a constant deformation potential is a description of states near the band minimum and is doubtful for carriers spread over half an electronvolt and more. This temperature depends only on $x$, $s$ and $\hbar\omega$, so another $l_0$ moves the field but not the difficulty: the prefactor $\sqrt{8/3\pi}$ is accurate only when $kT_e$ is many phonon energies. At weaker fields the band model is safer but the prefactor is smaller, 0.78 at $x=1$ for $N=r=0$. Streaming does not apply at 300 K, because the window $2N\ll x\ll1$ is closed for $N=0.11$. For silicon, (14) is therefore an estimate of scale, good to about a factor of two relative to the measured value.

The output of the program that performs these checks is printed below.

## Values computed for the example and the checks

```
golden-rule emission rate, quadrature / formula = 0.999997
balance by quadrature x=10 s=1: kTe = 33.333 hw, v = 0.9213 sqrt(hw/m)
balance by quadrature x=30 s=1: kTe = 300.000 hw, v = 0.9213 sqrt(hw/m)
balance by quadrature x=20 s=2.5: kTe = 53.333 hw, v = 0.5827 sqrt(hw/m)
displaced Maxwellian: loss rate/<v> = 1.3333, prefactor = 0.8660
prefactors: streaming 0.7071, high field 0.9213, crude 1
Monte Carlo N=r=0: x, v[sqrt(hw/m)], error, <eps>[hw], <eps^2>/<eps>^2, v*<pz>[hw]
  x=0.01: 0.7008 0.0002 0.376 1.660 0.9999
  x=1: 0.7775 0.0007 1.470 1.616 1.0006
  x=3: 0.8780 0.0011 5.699 1.728 1.0005
  x=5: 0.9002 0.0014 13.637 1.710 0.9938
  x=10: 0.9190 0.0020 51.342 1.685 1.0093
x=10 formula: kTe = 33.33 hw, <eps> = 50.00 hw, 3/x = 0.30, hw/kTe = 0.030
x=5 -> 10: v ratio = 1.0209, <eps> ratio = 3.765
MC x=12 N=0.25 r=0: v = 0.7445 +- 0.0020 (formula 0.7523), <eps> = 49.46 (48.00) hw
MC x=12 N=0 r=1: v = 0.6474 +- 0.0018 (formula 0.6515), <eps> = 37.23 (36.00) hw
inputs (rough): hw = 60 meV = 9.6131e-14 erg, ml = 0.92 me, mt = 0.19 me
m_e = 9.1094e-28 g, m_c = 0.2583 me = 2.3532e-28 g
hw/m_c = 4.0851e+14 cm^2/s^2, sqrt(hw/m_c) = 2.021e+07 cm/s
streaming v = 1.429e+07 cm/s
displaced Maxwellian v = 1.750e+07 cm/s
v_s (N=0) = 1.862e+07 cm/s = 1.862e+05 m/s
T_L = 300 K: kT_L = 4.1419e-14 erg, hw/2kT_L = 1.1605
N = 0.1089, 2N+1 = 1.2177, sqrt(tanh) = 0.9062
v_s (300 K) = 1.687e+07 cm/s = 1.687e+05 m/s
ratio to rough measured 1e+07 cm/s: N=0 1.86, 300 K 1.69
s needed for 1e+07 cm/s = 3.47, r needed at 300 K = 2.25
v_s with bare electron mass (N=0) = 9.464e+06 cm/s
e = 4.8032e-10 esu, chosen l0 = 1e-06 cm
field at x=1: 200.1 statV/cm = 6.000e+04 V/cm
field at x=5: 1000.7 statV/cm = 3.000e+05 V/cm
kTe at x=5 (N=0) = 8.011e-13 erg = 0.500 eV
```
